# Relativistic Shifts of Alkali Valence Levels from Fermi-Segrè Normalization

## Problem

The valence electron of a neutral alkali atom moves in a central potential $V(r)$ that equals $-Z/r$ close to the nucleus and $-1/r$ outside the core. Its nonrelativistic energy is written

$$E=-\frac{1}{2\nu^2},\qquad \nu=n-\delta ,$$

where $\delta$ is the quantum defect.

(a) With $V$ held fixed, find the leading relativistic shift $\Delta E$ and the fraction $F=\Delta E/E$ as functions of $Z$, $\nu$ and $j$. Decide whether the charge that enters is that of the nucleus or a screened one.

(b) Estimate how screening near the nucleus alters the result.

(c) Compare with calculated levels from Li to Fr, including the case in which the core is allowed to respond to relativity.

Atomic units are used in the algebra, with $c=1/\alpha$ and the rest energy subtracted. The nucleus is a point charge.

## Solution

### The shift as an integral

Let $P$ and $Q$ be $r$ times the large and small radial functions. Let $\kappa=-(l+1)$ for $j=l+\tfrac12$ and $\kappa=l$ for $j=l-\tfrac12$, so that $k\equiv|\kappa|=j+\tfrac12$. With

$$D=\frac{d}{dr}+\frac{\kappa}{r},\qquad D^\dagger=-\frac{d}{dr}+\frac{\kappa}{r},$$

the radial Dirac equations are

$$VP+cD^\dagger Q=EP,\qquad cDP+(V-2c^2)Q=EQ .$$

The second equation gives

$$Q=\frac{c\,DP}{2c^2+E-V}\approx\frac{1}{2c}\left[1-\frac{E-V}{2c^2}\right]DP .$$

Substitution in the first leads to

$$VP+\tfrac12D^\dagger DP-\frac{\alpha^2}{4}D^\dagger(E-V)DP=EP .$$

The second term is the usual kinetic energy, because

$$D^\dagger DP=-P''-\frac{\kappa P'}{r}+\frac{\kappa P}{r^2}+\frac{\kappa P'}{r}+\frac{\kappa^2P}{r^2}=-P''+\frac{\kappa(\kappa+1)}{r^2}P ,$$

and $\kappa(\kappa+1)=l(l+1)$ for both values of $\kappa$. The third term is the perturbation. To first order, $\Delta E$ is its expectation value in the nonrelativistic $P$, normalized to $\int P^2dr=1$. One integration by parts moves $D^\dagger$ onto the left factor as $D$. The boundary term $P(E-V)DP$ vanishes at both ends: at the origin $P\sim r^{l+1}$, $V\sim1/r$, and $DP$ vanishes at least as fast as $r$. Hence

$$\Delta E=-\frac{\alpha^2}{4}\int_0^\infty(E-V)\,(DP)^2\,dr. \tag{1}$$

Hydrogen-like 1s is a check. There $P=2Z^{3/2}re^{-Zr}$ and $DP=P'-P/r=-ZP$. Since $\langle E-V\rangle=-Z^2/2+Z^2=Z^2/2$, equation (1) gives $-\alpha^2Z^4/8$. This is the second term in the expansion of the Dirac energy $c^2(\sqrt{1-Z^2\alpha^2}-1)$.

### The wave function near the nucleus

The factor $-V$ weights small $r$, where $V\approx-Z/r$ and the binding energy of the valence electron is negligible. There

$$P''=\left[\frac{l(l+1)}{r^2}-\frac{2Z}{r}\right]P .$$

The regular solution is

$$P=A\sqrt r\,J_m(x),\qquad x=\sqrt{8Zr},\qquad m=2l+1 .$$

To verify this, use $dx/dr=x/(2r)$:

$$P'=\frac{A}{\sqrt r}\left[\tfrac12J_m+\tfrac x2J_m'\right],\qquad P''=\frac{A}{4r^{3/2}}\left[x^2J_m''+xJ_m'-J_m\right].$$

Bessel's equation, $x^2J_m''+xJ_m'=(m^2-x^2)J_m$, turns the last bracket into $(m^2-1-8Zr)J_m$. Since $(m^2-1)/4=l(l+1)$, the differential equation is satisfied.

### Fermi-Segrè normalization

The amplitude $A$ depends on how much of its time the electron spends near the nucleus. Away from the turning points the quasi-classical function is $P=Bp^{-1/2}\sin(\int p\,dr+\text{const})$ with $p=\sqrt{2(E-V)}$, and its local mean square is $B^2/(2p)$. For $l>0$ the centrifugal term must be added to $V$ inside $p$. The steps leading to (2) are unchanged, since $\partial p/\partial E=1/p$ still holds. The term is negligible against $2Z/r$ where $x\gg m$, the region in which the two forms of $P$ are matched below. Normalization requires

$$\frac{B^2}{2}\int\frac{dr}{p}=1 .$$

The quantization condition is $\int p\,dr=\pi(n+\text{const})$. Differentiate it with respect to $n$. Since $\partial p/\partial E=1/p$,

$$\frac{dE}{dn}\int\frac{dr}{p}=\pi,\qquad\text{so}\qquad \overline{P^2}=\frac{1}{\pi p}\frac{dE}{dn}. \tag{2}$$

In the inner region $p=\sqrt{2Z/r}$. For large $x$ the mean of $J_m^2$ is $1/(\pi x)$, so the Bessel solution has

$$\overline{P^2}=\frac{A^2r}{\pi\sqrt{8Zr}}=\frac{A^2}{2\pi}\sqrt{\frac{r}{2Z}} .$$

Equating this to (2), which is $\frac1\pi\sqrt{r/2Z}\;dE/dn$, gives

$$A^2=2\frac{dE}{dn}=\frac{2}{\nu^3}\frac{d\nu}{dn}. \tag{3}$$

For an s level $J_1\approx x/2$ near the origin, so $P\approx A\sqrt{2Z}\,r$. The density at the nucleus is then $P^2/(4\pi r^2)=ZA^2/(2\pi)=(Z/\pi\nu^3)\,d\nu/dn$, which is the Fermi-Segrè formula. The matching assumes a range of $r$ where $x$ is already large but screening is still weak, and quasi-classical motion from there outward. Both are approximations in a real atom.

### The inner integral

From the expression for $P'$,

$$DP=\frac{A}{\sqrt r}\left[\left(\kappa+\tfrac12\right)J_m+\tfrac x2J_m'\right].$$

For $\kappa=-(l+1)$ the first coefficient is $-m/2$, and $J_m'-(m/x)J_m=-J_{m+1}$ gives $DP=-Axr^{-1/2}J_{m+1}/2$. Here $m+1=2l+2=2k$. For $\kappa=l$ the coefficient is $+m/2$, and $J_m'+(m/x)J_m=J_{m-1}$ gives $DP=Axr^{-1/2}J_{m-1}/2$. Here $m-1=2l=2k$. In both cases, with $x^2=8Zr$,

$$(DP)^2=\frac{A^2x^2}{4r}J_{2k}^2=2ZA^2J_{2k}^2(x).$$

Since $dr/r=2\,dx/x$,

$$\int_0^\infty\frac Zr(DP)^2dr=4Z^2A^2\int_0^\infty J_{2k}^2(x)\frac{dx}{x}. \tag{4}$$

To evaluate the last integral, let $K_\mu=\int_0^\infty J_\mu J_{\mu+1}dx$. Multiplying $2J_\mu'=J_{\mu-1}-J_{\mu+1}$ by $J_\mu$ and integrating gives $0=K_{\mu-1}-K_\mu$ for integer $\mu\ge1$, because $J_\mu^2$ vanishes at both ends. Hence each $K_\mu$ equals $K_0=-\int J_0J_0'dx=\tfrac12$. Multiplying $(2\mu/x)J_\mu=J_{\mu-1}+J_{\mu+1}$ by $J_\mu$ then gives

$$2\mu\int_0^\infty J_\mu^2\frac{dx}{x}=K_{\mu-1}+K_\mu=1 .$$

For $\mu=2k$ the integral is $1/(4k)$, and (4) becomes $Z^2A^2/k$. Equations (1) and (3) now give

$$\Delta E=-\frac{(Z\alpha)^2}{2k\nu^3}\frac{d\nu}{dn}.$$

The quantum defect varies slowly along a series, so the estimate takes $d\nu/dn=1$. Division by $E=-1/(2\nu^2)$ yields

$$\boxed{\;\Delta E\approx-\frac{(Z\alpha)^2}{2\nu^3(j+\frac12)},\qquad F\approx\frac{(Z\alpha)^2}{\nu(j+\frac12)}\;} \tag{5}$$

The charge is that of the nucleus. Its power can be read from the classical motion. At $r\sim1/Z$ the speed is of order $Z$ and the relativistic energy correction is of order $\alpha^2Z^4$. The electron stays there for a time of order $1/Z^2$ in each period $2\pi\nu^3$. The product scales as $\alpha^2Z^2/\nu^3$. The outer charge, here 1, acts through the period.

### What a screened charge would give

One can instead replace the atom by a hydrogen-like one whose charge $Z_s=n/\nu$ reproduces $E$. The Dirac levels for charge $Z_s$ are

$$E=c^2\left[(1+u)^{-1/2}-1\right],\qquad u=\frac{(Z_s\alpha)^2}{\left(n-k+\sqrt{k^2-(Z_s\alpha)^2}\right)^2}.$$

To leading order the denominator is $[n-(Z_s\alpha)^2/2k]^2$, so $u\approx(Z_s\alpha)^2n^{-2}[1+(Z_s\alpha)^2/(nk)]$. With $E\approx-c^2(u/2-3u^2/8)$,

$$F_s=\frac{(Z_s\alpha)^2}{n}\left(\frac1k-\frac{3}{4n}\right). \tag{6}$$

This model has the right binding energy but lacks the fast motion near the nucleus. For $Z_s=1$ and $n\gg k$, equation (6) agrees with (5) at $Z=1$, where inner and outer charges coincide.

### Screening inside the core

Equation (4) extends the bare Coulomb field to infinity. Its integrand falls off slowly, so the screened part of the core matters. At distances where the motion is quasi-classical, the leading mean of $(DP)^2$ is $p^2\,\overline{P^2}$, and $E-V=p^2/2$. By (2), the mean of $(E-V)(DP)^2$ is therefore

$$\frac{p^2}{2}\,p^2\,\frac{1}{\pi p}\frac{dE}{dn}=\frac{p^3}{2\pi}\frac{dE}{dn}.$$

Replacing the bare momentum $\sqrt{2Z/r}$ by $p$ thus reduces $|\Delta E|$ by

$$\frac{\alpha^2}{8\pi}\frac{dE}{dn}\int_0^\infty\left[\left(\frac{2Z}{r}\right)^{3/2}-p^3\right]dr .$$

Divided by the bare value $(\alpha^2Z^2/2k)\,dE/dn$, the lost fraction is $kL$, with

$$L=\frac{1}{4\pi Z^2}\int_0^\infty\left[\left(\frac{2Z}{r}\right)^{3/2}-(-2V)^{3/2}\right]dr . \tag{7}$$

The binding energy and, for $l>0$, the centrifugal term have been neglected in $p$. The difference behaves as $r^{-1/2}$ near the origin and as $r^{-3/2}$ far out, so the integral converges. It is taken from $r=0$, although the quasi-classical mean is not justified close to the nucleus, so $L$ is only an estimate. If $V=-(Z/r)\varphi(r/b)$ with the Thomas-Fermi length $b\propto Z^{-1/3}$, the integral scales as $Z^{3/2}b^{-1/2}$. Then $L\propto(Zb)^{-1/2}\propto Z^{-1/3}$. In the self-consistent potentials used below the fall is a little slower, about $Z^{-0.28}$ from Na to Fr.

The correction thus dies out slowly with $Z$ and grows with $k$. For two levels with the same $l=1$ it predicts

$$\frac{\Delta E(p_{3/2})}{\Delta E(p_{1/2})}\approx\frac{1-2L}{2(1-L)}, \tag{8}$$

which approaches the value $\tfrac12$ of (5) as $L\to0$. Equation (7) covers only the loss from screening; errors in the normalization (2) come in addition. Equations (7) and (8) lose their meaning when $kL$ is near 1.

### Caesium 6s

The atoms are treated in the Hartree-Fock-Slater approximation: a self-consistent mean field with full Slater exchange, replaced by $-1/r$ wherever it would lie above $-1/r$ (the Latter tail). Correlation, the Breit interaction, quantum-electrodynamic shifts and nuclear size are left out.

The nonrelativistic level is $E=-3.567$ eV with $\nu=1.953$. With $Z\alpha=0.4014$ and $k=1$,

$$F\approx\frac{0.1611}{1.953}=0.0825,\qquad \Delta E\approx0.0825\times(-3.567\ \text{eV})=-0.294\ \text{eV},$$

or $-0.0108$ hartree. The screened charge is $Z_s=6/1.953=3.072$, and (6) gives

$$F_s=\frac{(3.072\times0.0072974)^2}{6}\left(1-\frac{3}{24}\right)=7.3\times10^{-5}.$$

The integral (1), evaluated with the computed wave function, gives $F=0.0660$. This is 0.80 of the estimate and about 900 times the screened-charge value. Of this shift, 92% comes from $r<5/Z$, which is 0.048 angstrom.

Three corrections together reproduce the factor 0.80. For Cs, $L=0.274$ and $d\nu/dn=1.035$, and the computed density at the nucleus is 1.061 times the Fermi-Segrè value. If these corrections are treated as independent factors, their product is

$$(1-0.274)\times1.035\times1.061=0.80 .$$

The same product is 0.54 for Na and 0.86 for Fr, in agreement with the integrals. For Li it is 0.44 against a computed 0.39. There the binding energy dropped in (7) is not negligible: keeping it in $p$ raises $L$ from 0.50 to 0.56 and brings the product to 0.39.

### The alkali atoms

The table gives $F$ in percent for the valence s levels. "Integral" is equation (1), "fixed" is the Dirac level in the nonrelativistic potential, and "relaxed" is the Dirac level after a self-consistent relativistic calculation. All are relative to the nonrelativistic $E$. The relaxed values depend on the radial mesh at the level of about 0.5%, so their last digit is uncertain by about one unit.

| Level | $\nu$ | Eq. (5) | Integral | Fixed | Relaxed |
|---|---:|---:|---:|---:|---:|
| Li 2s | 1.574 | 0.030 | 0.012 | 0.012 | 0.009 |
| Na 3s | 1.627 | 0.396 | 0.213 | 0.214 | 0.135 |
| K 4s | 1.800 | 1.07 | 0.684 | 0.696 | 0.383 |
| Rb 5s | 1.855 | 3.93 | 2.91 | 3.12 | 1.59 |
| Cs 6s | 1.953 | 8.25 | 6.60 | 7.80 | 3.62 |
| Fr 7s | 1.996 | 20.2 | 17.3 | 28.5 | 11.4 |

**Power of $Z$.** A fit of $\nu F$ from the integral, Na to Fr, gives the power 2.22. The excess over 2 is largely due to the decrease of $L$ with $Z$: after division by $(1-L)\,d\nu/dn$ the power is 2.08. The screened-charge formula gives an $F_s$ that grows roughly as $Z^{0.3}$.

**Dependence on $\nu$.** For the 6s, 7s and 8s levels of Cs in the same potential, the integral gives $F=6.60$, $4.28$ and $3.18$%. The ratios to (5) are 0.800, 0.789 and 0.786, so $\nu F$ is constant to about 2%.

**Dependence on $j$.** The factor $1/(j+\tfrac12)$ is poorly obeyed. For the lowest valence p level, the ratio of the $p_{3/2}$ to the $p_{1/2}$ shift, both taken to first order from the integral (1), is 0.31 in Rb, 0.34 in Cs and 0.36 in Fr, well below $\tfrac12$. Equation (8) gives 0.28, 0.31 and 0.34.

A model with $Z=55$ and $V=-(1+54e^{-r/a})/r$ shows the approach to the bare limit. As $a$ grows from 0.13 to 0.26 and 0.53 angstrom, the ratio rises from 0.34 to 0.39 and 0.43, and (8) gives 0.32, 0.39 and 0.43. The factor $1/(j+\tfrac12)$ is thus a weak-screening limit.

The p shifts are also smaller in absolute terms than screening alone suggests. For Cs $6p_{1/2}$ the integral is 0.55 of the estimate, while $1-L=0.73$. The amplitude near the nucleus is also low: $A^2$ is 0.63 of the value $2/\nu^3$ that (3) gives with $d\nu/dn=1$. The product of this factor with $1-L$ is 0.46, below the computed 0.55, so for this level the two corrections taken as independent factors overstate the reduction.

**Small quantum defect.** Li 2p has $\nu=1.958$, close to the hydrogen value 2, so the core changes its energy only a little. The integral is 0.195 of the estimate for $p_{1/2}$ and 0.055 for $p_{3/2}$. Equation (5) fails for this level. A small defect is not the only route to failure: Na 3p, with a defect near 0.9, gives 0.33 and 0.14, and the ratios rise smoothly from Li to Fr.

**Higher orders in $(Z\alpha)^2$.** In the same fixed potential, the Dirac shift exceeds the first-order integral by 18% in Cs and by 64% in Fr. The close agreement of the fixed-potential Cs shift, $-0.278$ eV, with the estimate of $-0.294$ eV is therefore partly a cancellation: screening lowers the shift and higher orders raise it. In Fr the higher orders prevail, and the Dirac shift is 1.4 times the estimate.

**Response of the core.** When all electrons are treated relativistically, the Cs shift falls from $-0.278$ to $-0.129$ eV. The valence equation is the same in both calculations, so the difference comes from the change in the potential. Most of it comes from the core s and p shells, which raise the level by about 0.07 eV each, while the d shells lower it by about 0.01 eV. About 0.03 eV, roughly a fifth, comes from the valence electron's own density, which enters this mean-field potential and is not a response of the core.

From Na to Fr the relaxed shift is between 0.34 and about 0.56 of (5), while $Z^2$ grows by a factor of 63. These ratios depend on the exchange term: with $\tfrac23$ of the Slater exchange the relaxed ratio is 0.32 for Na and 0.39 for Cs, and the first-order ratio for Cs drops from 0.80 to 0.64. Within this mean-field model the rapid growth with nuclear charge therefore survives relaxation, but the prefactor does not. Equation (5) estimates the direct effect in a given potential, and should not be read as the full difference between relativistic and nonrelativistic atoms.

The numerical check below gives the tabulated values, the fitted powers of $F$ and the model ratios.

## Values computed for the example and the checks

```
alpha = 0.0072974; hartree = 27.21139 eV
Bessel integral: k=1 0.25000, k=2 0.12500
Valence s level, nonrelativistic: E (eV), nu, dnu/dn, 5/Z (angstrom)
Li 2s Z=3: -5.4950, 1.5735, 1.011, 0.8820
Na 3s Z=11: -5.1413, 1.6268, 1.017, 0.2405
K 4s Z=19: -4.1996, 1.7999, 1.025, 0.1393
Rb 5s Z=37: -3.9543, 1.8549, 1.030, 0.0715
Cs 6s Z=55: -3.5674, 1.9529, 1.035, 0.0481
Fr 7s Z=87: -3.4140, 1.9963, 1.038, 0.0304
Shift/E in percent: estimate, first order, Dirac fixed V, relaxed
Li: 0.0305, 0.0120, 0.0120, 0.0092
Na: 0.3961, 0.2129, 0.2140, 0.1348
K: 1.0680, 0.6844, 0.6959, 0.3825
Rb: 3.9301, 2.9131, 3.1246, 1.5857
Cs: 8.2484, 6.6024, 7.8026, 3.6175
Fr: 20.1903, 17.3235, 28.4799, 11.3887
Ratios to the estimate: first order, Dirac fixed V, relaxed
Li: 0.394, 0.394, 0.301
Na: 0.538, 0.540, 0.340
K: 0.641, 0.652, 0.358
Rb: 0.741, 0.795, 0.403
Cs: 0.800, 0.946, 0.439
Fr: 0.858, 1.411, 0.564
Density at nucleus/Fermi-Segre; shift from r<5/Z (percent); loss L
Li: 0.869; 99.7; 0.498
Na: 0.921; 97.7; 0.428
K: 0.981; 95.3; 0.367
Rb: 1.038; 93.7; 0.310
Cs: 1.061; 92.3; 0.274
Fr: 1.086; 91.1; 0.241
Screened charge n/nu; its shift/E (percent); first order/screened
Li: 1.271; 0.00269; 4.5
Na: 1.844; 0.00453; 47.0
K: 2.222; 0.00534; 128.1
Rb: 2.696; 0.00658; 442.9
Cs: 3.072; 0.00733; 900.7
Fr: 3.506; 0.00835; 2074.3
Power of Z, Na to Fr: nu*shift/E 2.224; screened formula 0.297
Power of Z corrected for L and dnu/dn: 2.079
p: nu; first order/estimate p1/2, p3/2; p3/2 / p1/2; same from L
Li: 1.9581; 0.195, 0.055; 0.141; not used
Na: 2.1128; 0.330, 0.136; 0.207; not used
K: 2.2500; 0.426, 0.228; 0.267; not used
Rb: 2.3149; 0.494, 0.305; 0.309; 0.276
Cs: 2.3918; 0.547, 0.367; 0.336; 0.311
Fr: 2.4336; 0.588, 0.421; 0.358; 0.342
Model Z=55: screening length (angstrom), L, p3/2 / p1/2, from L
0.1323, 0.260, 0.337, 0.324
0.2646, 0.184, 0.391, 0.387
0.5292, 0.130, 0.426, 0.425
Cs s series: nu, first-order shift/E (percent), ratio to estimate
6s: 1.9529, 6.6024, 0.800
7s: 2.9716, 4.2775, 0.789
8s: 3.9779, 3.1819, 0.786
Cs: Z alpha = 0.40135, squared = 0.16109
Cs 6s estimated shift = -0.2943 eV
Cs 6s Dirac shift, fixed V = -0.2783 eV
Cs 6s relaxed shift = -0.1291 eV
```
